# Photocurrent doubling and its loss to second-hole capture: verification in Python

```python
"""Photocurrent doubling at an n-type photoanode.

Result under test: electrons in the outer circuit per hole reaching the surface,
    yield = 1 + 2 / (1 + j + sqrt(1 + 6 j + j^2)),   j = J k2 / (k1 k_inj),
which falls from 2 (weak light) to 1 (strong light).
J     hole flux to the surface (cm^-2 s^-1)
p, x  areal densities of surface holes and of intermediates (cm^-2)
k1    first hole capture by the donor (s^-1)
k_inj electron injection by the intermediate (s^-1)
k2    second hole capture by the intermediate (cm^2 s^-1)
Example: n-SrTiO3 in aqueous methanol; material values are rough,
rate constants are round model parameters.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

K1, K_INJ, K2 = 1.0e5, 1.0e4, 1.0e-7
J_STAR = K1 * K_INJ / K2
Q = const.e
TEMP = 298.15
KT_VOLT = const.k * TEMP / Q


def closed_yield(j):
    return 1 + 2 / (1 + j + math.sqrt(1 + 6 * j + j * j))


def closed_y(j):
    """Ratio of second-hole capture to injection, k2 p / k_inj."""
    return (j - 1 + math.sqrt(1 + 6 * j + j * j)) / 4


def integrate(flux, start=(0.0, 0.0), k2=K2, sites=math.inf, water=0.0,
              dismut=0.0, oxygen=0.0, oxygen_limit=math.inf, recapture=0.0,
              supply=1.0, helmholtz=math.inf):
    """Integrate the rate equations to a late time; return p, x, yield.

    sites: adsorption sites (cm^-2); water: hole loss to water (s^-1);
    dismut: 2 X -> P + R (cm^2/s); oxygen: scavenging of X (s^-1), capped by
    the diffusion flux oxygen_limit; recapture: electron capture by X and by
    holes (s^-1); supply: surface/bulk donor ratio; helmholtz: F/cm^2.
    """
    def injection(p, x):
        return K_INJ * x * math.exp(Q * p / helmholtz / KT_VOLT)

    def slope(_, state):
        p, x = state
        first = K1 * supply * p * (1 - x / sites)
        second = k2 * p * x
        scavenged = oxygen * x / (1 + oxygen * x / oxygen_limit)
        return [flux - first - second - (water + recapture) * p,
                first - second - injection(p, x) - 2 * dismut * x * x
                - scavenged - recapture * x]

    run = solve_ivp(slope, (0, 60 / K_INJ), start, method="LSODA",
                    rtol=1e-9, atol=1e-1)
    assert run.success
    p, x = run.y[:, -1]
    electrons = flux + injection(p, x) - recapture * (p + x)
    return p, x, electrons / flux


def count_single_charges(flux, events=300000, warmup=30000, seed=7):
    """Stochastic simulation of a small patch, counting circuit electrons."""
    rng = random.Random(seed)
    arrival = 1.0e7
    area = arrival / flux
    pair_rate = K2 / area
    holes = inter = arrived = injected = 0
    for event in range(events + warmup):
        if event == warmup:
            arrived = injected = 0
        a = arrival
        b = a + K1 * holes
        c = b + K_INJ * inter
        total = c + pair_rate * holes * inter
        pick = rng.random() * total
        if pick < a:
            holes += 1
            arrived += 1
        elif pick < b:
            holes -= 1
            inter += 1
        elif pick < c:
            inter -= 1
            injected += 1
        else:
            holes -= 1
            inter -= 1
    return (arrived + injected) / arrived


# Closed form against time integration, from two different starts
previous = 2.0
worst = 0.0
for j in (1e-3, 1e-2, 0.1, 2 / 3, 1.0, 10.0, 100.0, 1e3):
    p, x, found = integrate(j * J_STAR)
    other = integrate(j * J_STAR, start=(0.0, 5e13))[2]
    y = closed_y(j)
    worst = max(worst, abs(found - closed_yield(j)))
    assert abs(found - closed_yield(j)) < 1e-6
    assert abs(other - found) < 1e-6
    assert abs(p / (y * K_INJ / K2) - 1) < 1e-5
    assert abs(x / (K1 / K2 * y / (1 + y)) - 1) < 1e-5
    assert found < previous
    previous = found
    delta = found - 1
    assert abs((1 - delta) / (delta * (1 + delta)) / j - 1) < 2e-3
    if j == 1e-3:
        assert abs(found - (2 - 2 * j)) < 10 * j * j
    if j == 1e3:
        assert abs(found - (1 + 1 / j)) < 3 / j**2
    if j == 1.0:
        assert abs(found - math.sqrt(2)) < 1e-6
    if j == 2 / 3:
        assert abs(found - 1.5) < 1e-6
    # Stability: Jacobian by finite differences of the rate equations

    def balance(v, flux=j * J_STAR):
        return np.array([flux - K1 * v[0] - K2 * v[0] * v[1],
                         K1 * v[0] - K_INJ * v[1] - K2 * v[0] * v[1]])
    point = np.array([p, x])
    columns = []
    for i in range(2):
        step = np.zeros(2)
        step[i] = 1e-3 * point[i]
        columns.append((balance(point + step) - balance(point - step))
                       / (2 * step[i]))
    jac = np.array(columns).T
    det_formula = K1 * K_INJ + 2 * K1 * K2 * p + K_INJ * K2 * x
    assert abs(np.linalg.det(jac) / det_formula - 1) < 1e-5
    assert np.all(np.linalg.eigvals(jac).real < 0)

# Counting single charges; tolerance covers shot noise and finite patch size
counted = {}
for flux in (1e15, 1e16, 1e17):
    counted[flux] = count_single_charges(flux)
    assert abs(counted[flux] - closed_yield(flux / J_STAR)) < 0.015

# Without second-hole capture the yield stays at two at every flux
for flux in (1e14, 1e16, 1e18):
    assert abs(integrate(flux, k2=0.0)[2] - 2) < 1e-6

# The branching law survives a different rate law for the first capture
p, x, blocked = integrate(1e16, sites=5e11)
fraction = K2 * p / (K_INJ + K2 * p)
assert abs(blocked - 2 / (1 + fraction)) < 1e-6
assert abs(blocked - closed_yield(1e16 / J_STAR)) > 0.02

# Space-charge layer of the example (SI inside, usual units when printed)
DOPING, EPS_R, BENDING = 1e18, 300.0, 1.0
ALPHA, WAVELENGTH_NM, MOBILITY, GAP = 1e5, 325.0, 5.0, 3.2
BETA = 8e9                       # E = D/eps + BETA D^3, V m^5 C^-3
eps = EPS_R * const.epsilon_0
rho = Q * DOPING * 1e6
width = math.sqrt(2 * eps * BENDING / rho)
field = 2 * BENDING / width
drop = quad(lambda z: rho * (width - z) / eps, 0, width)[0]
assert abs(drop - BENDING) < 1e-9
assert abs(rho * width / eps / field - 1) < 1e-9
drop_nl = quad(lambda z: rho * (width - z) / eps
               + BETA * (rho * (width - z))**3, 0, width)[0]
width_cm = width * 100
collected = 1 - math.exp(-ALPHA * width_cm)
generated = quad(lambda z: ALPHA * math.exp(-ALPHA * z), 0, width_cm)[0]
assert abs(generated - collected) < 1e-9
photon_ev = const.h * const.c / (WAVELENGTH_NM * 1e-9) / Q
zener = (4 * math.sqrt(2 * const.m_e) * (GAP * Q)**1.5
         / (3 * const.hbar * Q * field))
band_states = 2 * (const.m_e * const.k * TEMP
                   / (2 * math.pi * const.hbar**2))**1.5 * 1e-6
dark_electrons = DOPING * math.exp(-BENDING / KT_VOLT)

# Neglected effects: rough sizes for the example. Electron capture is an upper
# estimate: all circuit electrons are taken to drift away from the surface,
# though most photogenerated ones start deeper in the layer. The band-edge
# shift is that of the hole charge alone; a pH change at the surface, large
# without a buffer, is left out.
SITES, WATER, DISMUT, HELMHOLTZ = 5e14, 1e3, 1e-9, 2e-5
LAYER_CM, CAPTURE = 1e-2, 1e-8
METHANOL_M, OXYGEN_M, OXYGEN_RATE = 1.0, 2.6e-4, 1e9
methanol_limit = 1e-5 * METHANOL_M * 1e-3 / LAYER_CM * const.N_A
oxygen_limit = 2e-5 * OXYGEN_M * 1e-3 / LAYER_CM * const.N_A
AIR = dict(oxygen=OXYGEN_RATE * OXYGEN_M, oxygen_limit=oxygen_limit)
RESIDUAL = {name: value * 1e-3 for name, value in AIR.items()}


def neglected(flux):
    ideal = closed_yield(flux / J_STAR)
    electrons_cm3 = ideal * flux / (MOBILITY * field / 100)
    return {
        "site blocking": dict(sites=SITES),
        "water oxidation": dict(water=WATER),
        "dismutation": dict(dismut=DISMUT),
        "residual oxygen": RESIDUAL,
        "electron capture (upper estimate)": dict(recapture=CAPTURE * electrons_cm3),
        "methanol depletion":
            dict(supply=1 - ideal * flux / 2 / methanol_limit),
        "band-edge shift by hole charge": dict(helmholtz=HELMHOLTZ),
    }


assert integrate(1e14, **AIR)[2] < 1.2   # oxygen alone can hide doubling

print(f"k1 = {K1:.1e} /s, k_inj = {K_INJ:.1e} /s, k2 = {K2:.1e} cm2/s")
print(f"crossover flux k1 k_inj/k2 = {J_STAR:.2e} /cm2/s"
      f" = {Q * J_STAR * 1e3:.3f} mA/cm2")
print(f"flux at yield 1.5 = {2 / 3 * J_STAR:.3e} /cm2/s")
print(f"largest closed-form minus integrated yield = {worst:.1e}")
print("flux(/cm2/s) j  p(/cm2)  x(/cm2)  f  yield  current(mA/cm2)")
FLUXES = (1e14, 1e15, 1e16, 1e17)
for flux in FLUXES:
    p, x, found = integrate(flux)
    f = K2 * p / (K_INJ + K2 * p)
    print(f"{flux:.0e} {flux / J_STAR:.2f} {p:.3e} {x:.3e} {f:.4f}"
          f" {found:.4f} {Q * flux * found * 1e3:.4f}")
for flux, value in counted.items():
    print(f"counted yield at {flux:.0e} /cm2/s = {value:.3f}")
print(f"site-blocked test: 5e11 sites/cm2, 1e16 /cm2/s: f = {fraction:.4f},"
      f" yield = {blocked:.4f}")
print(f"doping = {DOPING:.0e} /cm3, permittivity = {EPS_R:.0f},"
      f" bending = {BENDING:.1f} V, T = {TEMP:.2f} K")
print(f"depletion width = {width * 1e9:.1f} nm,"
      f" surface field = {field * 1e-8:.3f} MV/cm")
print(f"wavelength = {WAVELENGTH_NM:.0f} nm, photon = {photon_ev:.3f} eV,"
      f" absorption = {ALPHA:.0e} /cm")
print(f"collected fraction (depletion layer only) = {collected:.3f}")
print(f"inputs: sites {SITES:.0e} /cm2, water loss {WATER:.0e} /s,"
      f" dismutation {DISMUT:.0e} cm2/s")
print(f"inputs: Helmholtz {HELMHOLTZ * 1e6:.0f} uF/cm2, electron capture"
      f" {CAPTURE:.0e} cm3/s, mobility {MOBILITY:.0f} cm2/Vs")
print(f"inputs: methanol {METHANOL_M:.1f} M, air-saturated O2"
      f" {OXYGEN_M * 1e3:.2f} mM, residual O2 1/1000 of that")
print(f"inputs: O2 rate constant {OXYGEN_RATE:.0e} /M/s,"
      f" diffusion layer {LAYER_CM * 1e4:.0f} um")
print(f"methanol supply limit = {methanol_limit:.2e} /cm2/s,"
      f" O2 supply limit = {oxygen_limit:.2e} /cm2/s")
print("change of yield at 1e16 and at 1e17 /cm2/s:")
for name in neglected(1e16):
    changes = [integrate(flux, **neglected(flux)[name])[2]
               - closed_yield(flux / J_STAR) for flux in (1e16, 1e17)]
    print(f"  {name}: {changes[0]:+.4f} {changes[1]:+.4f}")
print("flux(/cm2/s)  yield: ideal, all listed effects, air-saturated only")
for flux in FLUXES:
    together = {}
    for setting in neglected(flux).values():
        together.update(setting)
    print(f"  {flux:.0e} {closed_yield(flux / J_STAR):.4f}"
          f" {integrate(flux, **together)[2]:.4f}"
          f" {integrate(flux, **AIR)[2]:.4f}")
p_high = integrate(1e17)[0]
power = 1e17 / collected * photon_ev * Q
print(f"band-edge shift by hole charge at 1e17 /cm2/s = {Q * p_high / HELMHOLTZ * 1e3:.2f} mV")
print(f"absorbed power at 1e17 /cm2/s = {power * 1e3:.1f} mW/cm2, heating ="
      f" {power * 1e4 * LAYER_CM * 1e-2 / 0.6:.2f} K (water 0.6 W/m/K)")
print(f"field-dependent permittivity: bending at same width"
      f" {100 * (drop_nl / BENDING - 1):+.2f} %")
print(f"band-to-band tunnelling exponent (gap {GAP} eV, free mass)"
      f" = {zener:.0f}")
print(f"doping / band density of states (free mass) ="
      f" {DOPING / band_states:.3f}")
print(f"dark surface electron density = {dark_electrons:.1f} /cm3")
print("PASS")
```

It prints:

```
k1 = 1.0e+05 /s, k_inj = 1.0e+04 /s, k2 = 1.0e-07 cm2/s
crossover flux k1 k_inj/k2 = 1.00e+16 /cm2/s = 1.602 mA/cm2
flux at yield 1.5 = 6.667e+15 /cm2/s
largest closed-form minus integrated yield = 1.1e-13
flux(/cm2/s) j  p(/cm2)  x(/cm2)  f  yield  current(mA/cm2)
1e+14 0.01 9.903e+08 9.806e+09 0.0098 1.9806 0.0317
1e+15 0.10 9.221e+09 8.443e+10 0.0844 1.8443 0.2955
1e+16 1.00 7.071e+10 4.142e+11 0.4142 1.4142 2.2658
1e+17 10.00 5.422e+11 8.443e+11 0.8443 1.0844 17.3745
counted yield at 1e+15 /cm2/s = 1.843
counted yield at 1e+16 /cm2/s = 1.412
counted yield at 1e+17 /cm2/s = 1.084
site-blocked test: 5e11 sites/cm2, 1e16 /cm2/s: f = 0.5774, yield = 1.2679
doping = 1e+18 /cm3, permittivity = 300, bending = 1.0 V, T = 298.15 K
depletion width = 182.1 nm, surface field = 0.110 MV/cm
wavelength = 325 nm, photon = 3.815 eV, absorption = 1e+05 /cm
collected fraction (depletion layer only) = 0.838
inputs: sites 5e+14 /cm2, water loss 1e+03 /s, dismutation 1e-09 cm2/s
inputs: Helmholtz 20 uF/cm2, electron capture 1e-08 cm3/s, mobility 5 cm2/Vs
inputs: methanol 1.0 M, air-saturated O2 0.26 mM, residual O2 1/1000 of that
inputs: O2 rate constant 1e+09 /M/s, diffusion layer 100 um
methanol supply limit = 6.02e+17 /cm2/s, O2 supply limit = 3.13e+14 /cm2/s
change of yield at 1e16 and at 1e17 /cm2/s:
  site blocking: -0.0002 -0.0001
  water oxidation: -0.0015 -0.0001
  dismutation: -0.0158 -0.0020
  residual oxygen: -0.0000 -0.0000
  electron capture (upper estimate): -0.0180 -0.0294
  methanol depletion: -0.0024 -0.0066
  band-edge shift by hole charge: +0.0046 +0.0131
flux(/cm2/s)  yield: ideal, all listed effects, air-saturated only
  1e+14 1.9806 1.9658 1.0522
  1e+15 1.8443 1.8204 1.5830
  1e+16 1.4142 1.3827 1.3987
  1e+17 1.0844 1.0610 1.0840
band-edge shift by hole charge at 1e17 /cm2/s = 4.34 mV
absorbed power at 1e17 /cm2/s = 72.9 mW/cm2, heating = 0.12 K (water 0.6 W/m/K)
field-dependent permittivity: bending at same width +0.90 %
band-to-band tunnelling exponent (gap 3.2 eV, free mass) = 3560
doping / band density of states (free mass) = 0.040
dark surface electron density = 12.5 /cm3
PASS
```
